On the matrix. Two resonances in a diabatic basis (1 = σ*, 2 = π*) are described by H = V − iΓ/2, with V and Γ real symmetric and Γ positive semidefinite. V is linear in the nuclear displacements x, y from its conical intersection. With X = gx, Y = hy (g, h > 0) and Pauli matrices σx, σz, the traceless part of H is aσz + bσx, where

a = X − iγ₁, b = Y − iγ₂,
γ₁ = (Γ₁₁ − Γ₂₂)/4, γ₂ = Γ₁₂/2.

The complex gap is 2√D, with D = a² + b² = (a + ib)(a − ib).

On where constant widths enter. The factor a − isb, s = ±1, vanishes at

X = sγ₂, Y = −sγ₁. (1)

Unless a = b = 0, the traceless part there is nonzero with zero square, so it has a single eigenvector: an exceptional point. Reading (1) as explicit positions assumes that γ₁ and γ₂ do not depend on geometry. The same assumption makes Im D = −2(γ₁X + γ₂Y) = 0 a straight line, on which D = X² + Y² − γ₁² − γ₂². Between the points D < 0 and the real parts coincide; beyond them D > 0 and the widths coincide.

On dropping it. Assume a mirror plane under which σ* and x are even, π* and y odd. The diagonal elements are then even in y, and Γ₁₂ is odd. A linear Γ therefore gives

γ₁ = u = γ + κ₁X, γ₂ = κ₂Y,

where we take γ, κ₁, κ₂ > 0. Constant widths would put the points at X = 0, Y = ±γ. Now (1) is a pair of linear equations, with solution

X = −κ₂γ/d, Y = −sγ/d, d = 1 + κ₁κ₂. (2)

The first correction is a common shift −κ₂γ along X. The separation changes at second order in the slopes.

On the square root. The real and imaginary parts of a − isb are linear in X, Y, with Jacobian −sd ≠ 0. At the point (2) the other factor equals −2γ(κ₂ + i)/d ≠ 0. The gap thus still grows as the square root of distance in every direction. At the uncorrected positions D = −γ²κ₂(κ₂ + 2i), so the gap there has modulus

Δ = 2γ√κ₂ (4 + κ₂²)^(1/4),

of order √κ₂.

On the segment. Im D = 0 becomes γX + κ₁X² + κ₂Y² = 0, an ellipse through the origin and both points. On it

D = (dX + κ₂γ)(X − u/κ₂).

The second factor is negative, because X ≤ 0 ≤ u there. Real parts therefore coincide on the arc through the origin, and widths on the remaining arc.

On the size. For a model of an ethylene-anion π*/σ* pair, assume g = 2 eV/Å, h = 1 eV/Å, widths Γ₁₁ = 1.0 eV and Γ₂₂ = 0.4 eV at the origin, and slopes ∂Γ₁₁/∂x = 1.6 eV/Å, ∂Γ₂₂/∂x = 0.4 eV/Å, ∂Γ₁₂/∂y = 0.5 eV/Å. The results are the model's: γ = 0.150 eV, κ₁ = 0.150, κ₂ = 0.250.

The points move from x = 0, y = ±0.150 Å to x = −0.0181 Å, y = ±0.145 Å, where Γ is positive definite. Their separation shrinks by 3.6%. The shift along x is 12% of the uncorrected half-separation; this ratio, κ₂h/(gd), is independent of γ. At the uncorrected positions the gap is Δ = 0.213 eV instead of zero, against 2γ = 0.300 eV at the origin.